\section*{Tail-cell fraction from two-trap leakage paths}

\subsection*{Statement}

A memory cell has a tunnel oxide of area $A$ in which cycling creates traps. A leakage path consists of two traps, one in each of two disjoint depth slices of thickness $w_1$ and $w_2$, whose lateral spacing is below $r$. A tail cell is a cell with at least one such path. If the traps form a Poisson process of volume density $n$, the mean number of paths in a cell that is wide compared with $r$ is
\begin{equation}
m_\infty = n^2 A\, w_1 w_2\, \pi r^2 .
\label{eq:main}
\end{equation}
When $m_\infty$ is small, the fraction $F$ of tail cells equals $m_\infty$ to leading order. If the trap density grows with the number of cycles $C$ as $n\propto C^{a}$, the tail fraction therefore grows as
\begin{equation}
F \propto C^{2a}.
\label{eq:power}
\end{equation}

For a square cell of side $L\ge r$, with $A=L^2$ and $s=r/L$, the mean including the cell edges is
\begin{equation}
m = m_\infty\, g(s),\qquad g(s)=1-\frac{8s}{3\pi}+\frac{s^2}{2\pi},
\label{eq:edge}
\end{equation}
and the tail fraction is enclosed by
\begin{equation}
m\,(1-\varepsilon)\le F\le m,\qquad
\varepsilon=\frac{m+\nu}{2},\qquad \nu=n(w_1+w_2)\pi r^2 .
\label{eq:bounds}
\end{equation}
The quantity $\nu$ is the mean number of traps that the two slices contain inside a full circle of radius $r$.

\subsection*{Premises and conventions}

\begin{enumerate}
\item Traps are points. They form a homogeneous Poisson process with the same density $n$, a number per volume, in every cell. Trap counts in disjoint volumes are then independent and Poisson distributed. Given its count, the traps of a slice lie independently and uniformly in that slice.
\item The two slices are parallel to the oxide interfaces, lie inside the oxide and do not overlap. Each covers the whole cell area.
\item Lateral spacing is the distance between the projections of two traps onto the oxide plane. The depth of a trap within its slice does not enter the path criterion.
\item Both traps of a path belong to the same cell. Two paths are distinct if they differ in at least one trap.
\item All cells have received the same number of cycles $C$, and
\begin{equation}
n(C)=n_1\left(\frac{C}{C_1}\right)^{a},\qquad a>0,
\label{eq:growth}
\end{equation}
where $n_1$ is the density at the reference count $C_1$. The lengths $w_1$, $w_2$, $r$ and $L$ do not depend on $C$.
\end{enumerate}

\subsection*{Proof 1: the mean number of paths}

Let $K_1$ and $K_2$ be the numbers of traps in the two slices of one cell. By the first premise they are independent Poisson variables with means
\begin{equation}
\mu_1=n w_1 A,\qquad \mu_2=n w_2 A .
\end{equation}
Number the traps of slice 1 by $i$ and those of slice 2 by $j$, with lateral positions $\mathbf{x}_i$ and $\mathbf{y}_j$. The number of paths is
\begin{equation}
N=\sum_{i=1}^{K_1}\sum_{j=1}^{K_2} I_{ij},
\end{equation}
where $I_{ij}=1$ if $|\mathbf{x}_i-\mathbf{y}_j|<r$ and $I_{ij}=0$ otherwise.

At given counts there are $K_1K_2$ terms. Each has the same mean $p$, the probability that two independent uniform points of the cell lie closer than $r$. Since the counts are independent,
\begin{equation}
m=\langle N\rangle=\langle K_1\rangle\langle K_2\rangle\, p=\mu_1\mu_2\,p .
\end{equation}
Write $p=G/A^2$, with the pair integral
\begin{equation}
G=\int_{\rm cell}\! d^2x\int_{\rm cell}\! d^2y\;\Theta\bigl(r-|\mathbf{x}-\mathbf{y}|\bigr),
\end{equation}
where $\Theta$ is the unit step. The factors $A^2$ cancel, and
\begin{equation}
m=n^2w_1w_2\,G .
\label{eq:mG}
\end{equation}
Each pair contains one trap from each slice and is counted once, so no factor $1/2$ appears.

\subsection*{Proof 2: the pair integral}

Replace $\mathbf{y}$ by the difference $\mathbf{d}=\mathbf{y}-\mathbf{x}$. For fixed $\mathbf{d}$, the points $\mathbf{x}$ for which both $\mathbf{x}$ and $\mathbf{x}+\mathbf{d}$ lie in the square fill a rectangle with sides $L-|d_x|$ and $L-|d_y|$. For $r\le L$ both sides are non-negative throughout the disc $|\mathbf{d}|<r$, so
\begin{equation}
G=\int_{|\mathbf{d}|<r}(L-|d_x|)(L-|d_y|)\,d^2d .
\end{equation}
The four quadrants contribute equally. In polar coordinates,
\begin{equation}
G=4\int_0^r\!\rho\,d\rho\int_0^{\pi/2}\!(L-\rho\cos\theta)(L-\rho\sin\theta)\,d\theta .
\end{equation}
The angular integrals of $\cos\theta$ and $\sin\theta$ over the quadrant are both 1, and that of $\cos\theta\sin\theta$ is $1/2$. Hence
\begin{equation}
G=4\int_0^r\left(\frac{\pi L^2}{2}\rho-2L\rho^2+\frac{\rho^3}{2}\right)d\rho
=\pi L^2r^2-\frac{8}{3}Lr^3+\frac{r^4}{2}.
\label{eq:G}
\end{equation}
Division by $\pi r^2L^2$ gives $g(s)$. Inserting $G=\pi r^2A\,g(s)$ into (\ref{eq:mG}) proves (\ref{eq:edge}).

As $s\to0$, $g(s)\to1$, which proves (\ref{eq:main}) for a wide cell. For $0<s\le1$ the derivative
\begin{equation}
g'(s)=\frac{1}{\pi}\left(s-\frac{8}{3}\right)
\end{equation}
is negative, so $g(s)<1$. The edges lower the mean because a trap near an edge has part of its disc of radius $r$ outside the cell. The factor $g$ contains neither $n$ nor $C$. It changes the prefactor of the growth law and leaves the exponent of $m$ unchanged.

\subsection*{Proof 3: pairs of paths}

The mean counts a cell with several paths several times, whereas $F$ counts it once. The difference is controlled by the number of ordered pairs of distinct paths, $N(N-1)$. Its mean requires the second factorial moment of a Poisson variable $K$ of mean $\mu$:
\begin{equation}
\langle K(K-1)\rangle=\sum_{k=2}^{\infty}k(k-1)\frac{\mu^k e^{-\mu}}{k!}
=\mu^2e^{-\mu}\sum_{k=2}^{\infty}\frac{\mu^{k-2}}{(k-2)!}=\mu^2 .
\end{equation}

Two distinct paths fall into one of three classes.

\textbf{No common trap.} There are $K_1(K_1-1)K_2(K_2-1)$ ordered choices. The two paths use four independent points, so both criteria hold with probability $p^2$. The contribution to the mean is $\mu_1^2\mu_2^2p^2=m^2$.

\textbf{Common trap in slice 1.} There are $K_1K_2(K_2-1)$ ordered choices. Let $\alpha(\mathbf{x})$ be the part of the cell area within distance $r$ of $\mathbf{x}$. If the common trap is at $\mathbf{x}$, each of the two partners is close enough with probability $\alpha(\mathbf{x})/A$, independently of the other. Averaging over $\mathbf{x}$ gives the probability $Q/A^3$, with
\begin{equation}
Q=\int_{\rm cell}\alpha(\mathbf{x})^2\,d^2x .
\end{equation}
The contribution is $\mu_1\mu_2^2Q/A^3=n^3w_1w_2^2Q$.

\textbf{Common trap in slice 2.} Exchanging the slices gives the contribution $n^3w_1^2w_2Q$.

The sum is
\begin{equation}
\langle N(N-1)\rangle=m^2+n^3w_1w_2(w_1+w_2)\,Q .
\label{eq:second}
\end{equation}
The area $\alpha(\mathbf{x})$ cannot exceed that of the full disc, $\pi r^2$, and the integral of $\alpha$ over the cell is $G$. Therefore $Q\le\pi r^2G$. With (\ref{eq:mG}),
\begin{equation}
\langle N(N-1)\rangle\le m^2+m\,n(w_1+w_2)\pi r^2=m(m+\nu).
\label{eq:secondbound}
\end{equation}

The term with $\nu$ expresses clustering: paths that share a trap are correlated. Because of it, $N$ is not a Poisson variable, and the proof does not use the formula $1-e^{-m}$ for the tail fraction.

\subsection*{Proof 4: from the mean to the tail fraction}

Let $J=1$ if $N\ge1$ and $J=0$ if $N=0$. For every non-negative integer $N$,
\begin{equation}
N-\frac{N(N-1)}{2}\le J\le N .
\label{eq:pointwise}
\end{equation}
The right-hand inequality is immediate. The left-hand side equals $N(3-N)/2$. It is 0 for $N=0$, 1 for $N=1$ and $N=2$, and at most 0 for $N\ge3$, so it never exceeds $J$.

The mean of $J$ is the probability that a cell has at least one path, which is $F$. Averaging (\ref{eq:pointwise}) and using (\ref{eq:secondbound}) yields
\begin{equation}
m-\frac{m(m+\nu)}{2}\le F\le m ,
\end{equation}
which is (\ref{eq:bounds}). At fixed lengths, $m\propto n^2$ and $\nu\propto n$ both vanish as $n\to0$. Hence $F/m\to1$.

The wide-cell limit and the rare-path limit are compatible. From the definitions of $\nu$ and $m_\infty$,
\begin{equation}
\nu^2=\pi\,\frac{(w_1+w_2)^2}{w_1w_2}\,s^2\,m_\infty .
\label{eq:compat}
\end{equation}
At a fixed ratio $w_1/w_2$, the conditions $s\to0$ and $m_\infty\to0$ thus make $\nu$ vanish as well, and $F/m_\infty\to1$. Increasing $A$ at fixed $n$ does not suffice, because $m_\infty$ is proportional to $A$. The density must fall fast enough for $n^2A$ to vanish.

\subsection*{Check: a cell in which every pair conducts}

The counting in Proof 3 can be checked where $F$ has a closed form. Let $r$ exceed the cell diagonal, so that every pair is a path and $N=K_1K_2$. Equation (\ref{eq:G}) does not apply here, but (\ref{eq:mG}) and (\ref{eq:second}) do, with $G=A^2$ and $Q=A^3$. A path exists if both slices contain a trap, so
\begin{equation}
F=(1-e^{-\mu_1})(1-e^{-\mu_2})
=\mu_1\mu_2\left[1-\frac{\mu_1+\mu_2}{2}+O(n^2)\right].
\end{equation}
Equation (\ref{eq:second}) gives the lower bound
\begin{equation}
m-\frac{\langle N(N-1)\rangle}{2}
=\mu_1\mu_2\left[1-\frac{\mu_1+\mu_2}{2}-\frac{\mu_1\mu_2}{2}\right].
\end{equation}
The two expressions agree through the term linear in $n$ inside the brackets, which confirms the coefficient of the shared-trap contribution.

\subsection*{Proof 5: growth with cycling}

Insert (\ref{eq:growth}) into (\ref{eq:edge}). With $m_1=m(C_1)$,
\begin{equation}
m(C)=m_1\left(\frac{C}{C_1}\right)^{2a},\qquad
\nu(C)=\nu(C_1)\left(\frac{C}{C_1}\right)^{a}.
\label{eq:mC}
\end{equation}
The exponent $2a$ arises because a path needs two traps, and each contributes one factor of $n$. Together with $F/m\to1$ this proves (\ref{eq:power}) in the rare-path limit.

The bounds also limit the deviation from the power law at finite density. Write $F(C)=m(C)[1-\delta(C)]$. By (\ref{eq:bounds}), $0\le\delta(C)\le\varepsilon(C)$. Define the apparent exponent between two cycle counts $C_a<C_b$ as
\begin{equation}
b=\frac{\ln[F(C_b)/F(C_a)]}{\ln(C_b/C_a)}
=2a+\frac{\ln[1-\delta(C_b)]-\ln[1-\delta(C_a)]}{\ln(C_b/C_a)} .
\end{equation}
Since $m$ and $\nu$ increase with $C$, so does $\varepsilon$. For $\varepsilon(C_b)<1$, both logarithms in the last numerator lie between $\ln[1-\varepsilon(C_b)]$ and 0. Their difference cannot exceed the length of this interval, so
\begin{equation}
|b-2a|\le\frac{-\ln[1-\varepsilon(C_b)]}{\ln(C_b/C_a)} .
\label{eq:slope}
\end{equation}

\subsection*{Tail cells in a macro}

Let a macro contain $N_c$ cells and let $X$ be its number of tail cells. Each cell contributes $F$ to the mean, so
\begin{equation}
\langle X\rangle=N_cF,\qquad
N_cm(1-\varepsilon)\le\langle X\rangle\le N_cm .
\label{eq:macro}
\end{equation}
The cells occupy disjoint volumes and are therefore independent. Thus $X$ is binomial, with variance
\begin{equation}
\sigma_X^2=N_cF(1-F)\le N_cF\le N_cm .
\label{eq:var}
\end{equation}

Suppose that the mean number of tail cells must not exceed a budget $B$. By (\ref{eq:macro}) it is sufficient that $N_cm(C)\le B$. Solving this condition with (\ref{eq:mC}) gives
\begin{equation}
C\le C_B=C_1\left(\frac{B}{N_cm_1}\right)^{1/(2a)} .
\label{eq:budget}
\end{equation}
The budget is met at every cycle count up to $C_B$, because $m$ increases with $C$.

\subsection*{Numerical illustration: an embedded flash macro}

Consider a macro of 16 Mbit, with 1 Mbit $=2^{20}$ bits and an assumed storage of one bit per cell, so that $N_c=$ 16 $\times\,2^{20}$. The model cell is square, with an assumed side $L=$ 100 nm. The assumed slice thicknesses are $w_1=$ 1.0 nm and $w_2=$ 1.5 nm, and the assumed maximum lateral spacing is $r=$ 1.5 nm. At $C_1=$ 1000 cycles the assumed trap density is $n_1=$ 10000 $\mu$m$^{-3}$, and the assumed growth exponent is $a=$ 0.4. The results below belong to this model.

The edge factor is $g=$ 0.9873. At the reference count, (\ref{eq:edge}) gives a mean of 10.5 paths per million cells. Equations (\ref{eq:mC}) and (\ref{eq:macro}) then give the following bounds on the mean number of tail cells in the macro. The last column is the wide-cell value $N_cm_\infty$.

\begin{center}
\begin{tabular}{rrrr}
\hline
Cycles & Lower bound & Upper bound & Wide-cell value\\
\hline
1000 & 175.6 & 175.6 & 177.9\\
10000 & 1107.9 & 1108.1 & 1122.4\\
100000 & 6986.5 & 6991.9 & 7081.8\\
\hline
\end{tabular}
\end{center}

From the first to the last row the trap density grows by a factor of 6.31, and the mean path number by its square, 39.8. In the last row the bounds differ by 0.077 \% of the upper one. By (\ref{eq:var}), the standard deviation of the number of tail cells there is at most 83.6. The apparent exponent between the first and last rows differs from $2a=$ 0.80 by at most 0.17 thousandths, according to (\ref{eq:slope}).

For a budget of $B=$ 1000 tail cells on average, (\ref{eq:budget}) gives $C_B=$ 8800 cycles.